\section*{How Wide Is the Window for Phonon Poiseuille Flow?}

\section*{Question}

Heat flows along a gap of width $w$ between two rough plane walls. Phonons collide in normal (N) events, which conserve their total momentum, and in resistive (R) events, which destroy it. The mean free paths are $l_N$ and $l_R$. For which widths does the heat move like a viscous liquid, how large is the conductivity then, and how does it scale with $w$?

\section*{A first estimate}

If $l_N\ll w$, a phonon reaches a wall by a random walk of about $(w/l_N)^2$ steps of length $l_N$. Its path is therefore about $w^2/l_N$. The momentum survives until it reaches the wall if this path is shorter than $l_R$. The two conditions together are
\begin{equation}
 l_N\ll w\ll\sqrt{l_Nl_R},
\end{equation}
which requires $l_R\gg l_N$. The path $w^2/l_N$ also takes the place of the mean free path in the conductivity, so $\kappa\sim Cvw^2/l_N$, where $C$ is the heat capacity per volume and $v$ the phonon speed. The prefactors decide how wide the window really is, and they need a transport equation.

\section*{The kinetic equation}

Take isotropic Debye phonons with one speed, paths independent of frequency (a grey model), a steady state and a weak gradient $G=-dT/dx>0$. The walls are at $y=\pm w/2$. Let $\mathbf n$ be the direction of travel, $\mu=n_y$, and write the energy density per solid angle as $[CT(x)+n_x\psi(y,\mu)]/4\pi$. The second term averages to zero over directions, so it carries heat but does not change the local temperature.

R events relax $n_x\psi$ to zero. N events relax it to a drifting distribution, whose deviation is proportional to $n_x$. It must carry the same heat flux $q$, because with a single speed the momentum density is $q/v^2$. Since $\langle n_x^2\rangle=1/3$, this deviation is $3n_xq/v$. The steady balance is
\begin{equation}
 vn_xC\frac{dT}{dx}+v\mu n_x\psi'=-\frac{v}{l_R}n_x\psi-\frac{v}{l_N}\left(n_x\psi-\frac{3n_xq}{v}\right),
\end{equation}
where a prime on $\psi$ or $q$ means $d/dy$. Division by $vn_x$ gives, with $1/l=1/l_N+1/l_R$,
\begin{equation}
 \mu\psi'+\frac{\psi}{l}=S,\qquad S=CG+\frac{3q}{vl_N}.
 \label{kin}
\end{equation}
At fixed $\mu$ the azimuthal average of $n_x^2$ is $(1-\mu^2)/2$, hence
\begin{equation}
 q=v\left\langle\tfrac{1-\mu^2}{2}\psi\right\rangle,\qquad \langle f\rangle=\tfrac12\int_{-1}^{1}f\,d\mu .
\end{equation}
Far from walls $\psi'=0$ and $q=v\psi/3$. Then $\psi(1/l-1/l_N)=CG$, so $\psi=CGl_R$ and the bulk conductivity is $\kappa_R=Cvl_R/3$. N events alone do not limit it.

\section*{The viscous equation}

When $\psi$ varies slowly over $l$, repeated substitution of $\psi=lS-l\mu\psi'$ into itself gives
\begin{equation}
 \psi=lS-l^2\mu S'+l^3\mu^2S''-\dots
\end{equation}
The odd term drops out of $q$. The other averages are $\langle(1-\mu^2)/2\rangle=1/3$ and $\langle\mu^2(1-\mu^2)/2\rangle=\frac12(\frac13-\frac15)=\frac1{15}$. With $S''=3q''/(vl_N)$,
\begin{equation}
 q=\frac{vlCG}{3}+\frac{l}{l_N}q+\frac{l^3}{5l_N}q''.
\end{equation}
Move the middle term to the left, use $1-l/l_N=l/l_R$, and multiply by $l_R/l$:
\begin{equation}
 q-D^2q''=\kappa_RG,\qquad D^2=\frac{l^2l_R}{5l_N}\simeq\frac{l_Nl_R}{5}\quad(l_R\gg l_N).
 \label{visc}
\end{equation}
The geometric mean has appeared as the distance over which a wall is felt.

\section*{What the wall does}

Let a fraction $p$ of phonons reflect specularly and the rest leave the wall without drift. At the lower wall, leaving phonons have $\mu>0$ and $\psi(\mu)=p\,\psi(-\mu)$. For arriving phonons use the bulk form $\psi=a-l\mu a'$, with $a\simeq3q/v$. The momentum flux $\langle\mu(1-\mu^2)\psi/2\rangle$ is $-la'/15$ in the bulk. At the wall, arriving phonons contribute
\begin{equation}
 \frac14\int_{-1}^{0}\mu(1-\mu^2)(a-l\mu a')\,d\mu=-\frac{a}{16}-\frac{la'}{30},
\end{equation}
and leaving ones return $-p$ times this. Equating the fluxes, since little momentum is gained or lost in a thin wall layer,
\begin{equation}
 (1-p)\left(\frac a{16}+\frac{la'}{30}\right)=\frac{la'}{15}
 \;\Rightarrow\; a=\frac{8}{15}\,\frac{1+p}{1-p}\,l\,a'.
\end{equation}
Thus $q=b|q'|$ at the wall, with slip length $b\approx0.533\,l$ for diffuse walls. This estimate ignores the distortion of the arriving phonons near the wall. Numerical solution of (\ref{kin}) gives $b=0.582\,l$, used below.

The symmetric solution of (\ref{visc}) is $q=\kappa_RG[1-A\cosh(y/D)]$. With $X=w/2D$, the condition $q=-bq'$ at $y=w/2$ reads $1-A\cosh X=(b/D)A\sinh X$. The mean of $\cosh(y/D)$ across the gap is $\sinh X/X$, so
\begin{equation}
 \kappa=\kappa_R\left[1-\frac{\tanh X}{X\,[1+(b/D)\tanh X]}\right].
 \label{full}
\end{equation}

\section*{How large, and how it scales}

\paragraph{Inside the window.} Without slip, $\tanh X=X-X^3/3+2X^5/15-\dots$ gives
\begin{equation}
 \frac{\kappa}{\kappa_R}=\frac{X^2}{3}\left(1-\frac{2X^2}{5}+\dots\right).
\end{equation}
With $X^2=w^2/4D^2=5w^2/(4l_Nl_R)$ this becomes
\begin{equation}
 \kappa=\frac{5}{36}\frac{Cvw^2}{l_N}\left(1-\frac{w^2}{2l_Nl_R}+\dots\right).
 \label{pois}
\end{equation}
The leading term does not contain $l_R$, and more frequent N events lower it. For slip, drop the resistive loss, so that $q''=-\kappa_RG/D^2$. Then $q=(\kappa_RG/2D^2)(w^2/4-y^2+bw)$, whose mean is $(\kappa_RG/D^2)(w^2/12)(1+6b/w)$. Slip therefore multiplies the leading term by $1+6b/w$.

\paragraph{The upper end.} At $w=\sqrt{l_Nl_R}$, $X=\sqrt5/2$, and without slip $(1-\tanh X/X)/(X^2/3)=0.668$ of the lossless flow remains. The geometric mean marks a gradual loss. For $X\gg1$, $\kappa\to\kappa_R$.

\paragraph{The lower end.} For $w\ll l$, phonons fly from wall to wall. At distance $d$ from the wall they left, $\psi\simeq CGd/|\mu|$ for $|\mu|\gg w/l$. The mean of $d$ is $w/2$, and to logarithmic accuracy
\begin{equation}
 \kappa\simeq Cv\int_{w/l}^{1}\frac12\,\frac{w}{2\mu}\,d\mu=\frac{Cvw}{4}\ln\frac lw .
\end{equation}
So $\kappa/w$ falls as $w$ grows, whereas viscous flow makes it rise.

This gives the window a measurable form: the range in which $\kappa/w$ rises with $w$. Without slip its upper end is the maximum of $(X-\tanh X)/X^2$. Since $d(X-\tanh X)/dX=\tanh^2X$, the condition is $X\tanh^2X=2(X-\tanh X)$, so $X=1.606$ and $w=2XD=1.44\sqrt{l_Nl_R}$. The kinetic equation, with slip included, gives:
\begin{center}
\begin{tabular}{rccc}
$l_R/l_N$ & start$/l_N$ & end$/\sqrt{l_Nl_R}$ & largest exponent\\
100 & 0.68 & 1.07 & 1.29\\
1000 & 0.64 & 1.33 & 1.62\\
10000 & 0.63 & 1.40 & 1.81
\end{tabular}
\end{center}
The exponent is $d\ln\kappa/d\ln w$. In this model the range first appears at $l_R/l_N\approx19$. A clean $w^2$ law is far more demanding. A slip gain of 10\% needs $w=60b\approx35\,l_N$; a resistive loss of 10\% at that width needs $l_R/l_N=5(w/l_N)^2\approx6100$. These two corrections offset each other in size, but both lower the exponent: even at $l_R/l_N=10000$ it reaches only 1.81.

\section*{Numbers for a cold crystal}

Take $T=3$ K, $v=1300$ m/s, $l_N=0.1$ mm, $l_R=10$ mm and $w=0.5$ mm. For three branches of equal speed, with $x=\hbar\omega/k_BT$,
\begin{equation}
 C=\frac{3k_B}{2\pi^2}\left(\frac{k_BT}{\hbar v}\right)^3\int_0^\infty\frac{x^4e^x\,dx}{(e^x-1)^2}
 =\frac{2\pi^2k_B}{5}\left(\frac{k_BT}{\hbar v}\right)^3,
\end{equation}
because the integral is $4\pi^4/15$. This is 1503 J/(m$^3$\,K), and $\kappa_R=Cvl_R/3=6514$ W/(m\,K). The wall-diffusion path $w^2/l_N=2.5$ mm is below $l_R$, and the geometric mean is 1 mm. The leading term of (\ref{pois}) is
\begin{equation}
 \frac5{36}\times1503\times1300\times\frac{(5\times10^{-4})^2}{10^{-4}}\approx678\ \mathrm{W/(m\,K)}.
\end{equation}
The slip gain is $6b/w=0.70$ and the leading resistive loss 0.125, so $678\times1.70\times0.875\approx1010$ W/(m\,K). Formula (\ref{full}) gives 982 and the kinetic equation 1000 W/(m\,K). The simple product is close partly because both factors are underestimated: in the kinetic equation the lossless flow is 1.76 times the leading term, and R events remove 16\% of it.

The local exponent at this width is 1.28, not 2. With slip, $\kappa\propto w^2+6bw$ has exponent $1+1/(1+6b/w)=1.59$. The loss factor changes it by $-2(0.125)/0.875=-0.29$, leaving 1.30. The kinetic equation splits it similarly: the exponent is 1.54 without R events, and R events lower it by 0.26. Wall slip and resistive loss thus account for the weak signature. The exponent is 0.96 at 0.05 mm and 0.57 at 2 mm; $\kappa/w$ rises between 0.068 and 1.07 mm. The numerical output lists further widths.

\section*{Real crystals}

The parameters are round numbers, roughly in the regime of high-purity bismuth near 3 K; they are not fitted to a sample. The normal path is chosen short: the rate reported from second sound in bismuth, about $4.5\times10^4\,T^4$ s$^{-1}$ with $T$ in kelvin, gives $l_N\approx0.36$ mm at 3 K. With that value and the same $l_R$, the local exponent at 0.5 mm is only 1.05. A large correction to the leading term can come from the grey assumption. A drifting distribution weights each frequency by its heat capacity, and its viscous momentum flux is proportional to $l_N(\omega)$, so the viscosity contains the heat-capacity-weighted mean path. If 0.1 mm were instead the inverse of the mean of $1/l_N(\omega)$, taken with the same heat-capacity weights, the mean path would be 1.33 times longer for $l_N\propto1/\omega$ and 3.57 times longer for $l_N\propto1/\omega^2$. The leading 678 W/(m\,K) would fall to about 510 or 190 W/(m\,K). The total conductivity falls much less, from 1000 to about 950 or 890 W/(m\,K) if $l_R$ is the same at all frequencies. In the second case about 63\% of the mean path comes from phonons with $l_N(\omega)>w$. These do not flow viscously, so the leading term is no longer a guide to the conductivity.

Shape matters too. In a round rod of diameter $d$, lossless flow without slip obeys $D^2\nabla^2q=-\kappa_RG$, so $q=(\kappa_RG/4D^2)(d^2/4-r^2)$, with mean $\kappa_RGd^2/(32D^2)$. For $d=w$ this is $12/32=0.375$ of the plane-gap value.

Other effects at fixed temperature are:
\begin{itemize}
\item The dominant phonon wavelength is 7.4 nm. For 1 nm rms roughness at normal incidence, $p=\exp(-16\pi^2\eta^2/\lambda^2)=0.055$, with $\eta$ the roughness and $\lambda$ the wavelength. Used at every angle, this value would lengthen $b$ by a factor 1.12. Phonons arriving obliquely acquire a smaller phase spread and reflect more specularly, so the true factor is about 2.3 at this wavelength. The conductivity at 0.5 mm then rises by about 40\%, or by about 20\% when the thermal spread of wavelengths is included, and the local exponent falls from 1.28 to 1.02 or 1.13. The diffuse-wall numbers above therefore require rougher walls: at 3 nm rms, with the thermal spread included, the conductivity at 0.5 mm is within 3\% of the diffuse-wall value.
\item If longitudinal phonons are twice as fast as transverse ones, N events no longer conserve the heat flux. In the bulk, the part of $\kappa$ that does not scale with the resistive times is about 7 W/(m\,K) if both branches have the same relaxation times, and about 2 to 4 W/(m\,K) if they have the same normal mean free path: the lower value holds for equal resistive mean free paths, the upper one for equal resistive relaxation times. The change in viscosity is not evaluated.
\item For an assumed residual resistivity of 1 $\mu\Omega$\,cm, the Wiedemann--Franz law gives electrons about 7 W/(m\,K).
\end{itemize}
Temperature is a sensitive control. If $l_N\propto T^{-5}$, cooling by 10\% lengthens $l_N$ by a factor 1.69; at fixed $l_R$, the path ratio falls from 100 to 59 and the local exponent at 0.5 mm from 1.28 to 1.20. Elastic anisotropy is left out.

\section*{Numbers as computed}
\begin{verbatim}
kinetic kappa/(C v l_N), w=5 l_N, ratio 100: 5.1167
same by direction sweep: 5.1172
slip length b/l: kinetic 0.582, estimate 0.533
flow left at geometric mean: no-slip formula 0.668
same, kinetic at ratio 10000: 0.663
no-slip maximum of kappa/w: X = 1.606
  that is w/sqrt(l_N l_R) = 1.437
ratio | low edge/l_N | high edge/gm | steepest w/l_N | exponent
   100     0.68     1.07      4.1     1.29
  1000     0.64     1.33     10.6     1.62
 10000     0.63     1.40     24.4     1.81
smallest l_R/l_N with a rising kappa/w: 19.0
10% corrections: w/l_N = 34.9, ratio = 6098
T = 3.0 K, v = 1300 m/s
l_N = 0.10 mm, l_R = 10.0 mm
channel width = 0.50 mm
geometric mean width = 1.00 mm
wall-diffusion path w^2/l_N = 2.50 mm
viscous length D = 0.443 mm
heat capacity C = 1503 J/(m^3 K)
bulk kappa_R = 6514 W/(m K)
window = 0.068 to 1.07 mm
kappa at 0.5 mm: kinetic 1000 W/(m K)
  viscous formula with slip 982 W/(m K)
  pure w^2 law 678 W/(m K)
  slip gain 6b/w = 0.70
  resistive loss w^2/(2 l_N l_R) = 0.125
w (mm) | kappa (W/(m K)) | local exponent
  0.05      71.1    0.96
  0.10     142.9    1.07
  0.20     313.6    1.20
  0.50     999.8    1.28
  1.00    2282.1    1.04
  2.00    4000.3    0.57
  5.00    5487.6    0.19
mean l_N times mean rate (1 if grey):
  l_N ~ 1/omega: 1.33; 1/omega^2: 3.57
drift share of heat flux, v_L/v_T = 2: 0.889
non-drift kappa, about 7.2 W/(m K)
dominant phonon wavelength = 7.4 nm
specular fraction at 1 nm roughness = 0.055
  slip length factor = 1.12
specular test p=0.5, w=10 l_N: formula 28.44, kinetic 27.99
electron kappa at 1 uohm cm: 7.3 W/(m K)
l_N factor for 10% cooling, T^-5 law: 1.69
\end{verbatim}
